# The superconducting transition temperature in the two-square-well Eliashberg model: a program that tests the result

```python
# Two-square-well model of the linearised Eliashberg equations (hbar = k_B = 1).
# Result under test:  Tc = (2 e^gamma/pi) wc exp[-(1+lam)/(lam-mus)],  mus = mu/(1+mu M),
#   M = ln[(E+lam wc)/((1+lam) wc)]   (M = ln(E/wc) if Z is set to 1 above wc).
# Symbols: w_n = pi T (2n+1); wc phonon well width; E Coulomb well width; R = E/wc;
#   x = wc/(2 pi T), so w_n/(2 pi T) = n+1/2.
#   Z_n = 1 + (pi T/w_n) sum_m lam theta(wc-|w_n-w_m|) sgn(w_m)
#   Z_n D_n = pi T sum_{|w_m|<E} [lam theta(wc-|w_n|) theta(wc-|w_m|) - mu] D_m/|w_m|
#   L = 2 pi T sum_{0<w_n<wc} 1/w_n,  M = 2 pi T sum_{wc<w_n<E} 1/(w_n Z_n),  phi = Z D.
# Also tested: the Einstein kernel K = 1/(1+nu^2/wE^2), mu = 0, has wc = wE exp(-1/2) as lam -> 0.
import numpy as np
from math import log, exp, pi, ceil, fsum, atan, sqrt
from scipy import constants
from scipy.special import digamma
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.fft import rfft, irfft, next_fast_len
from scipy.sparse.linalg import eigsh, LinearOperator

gam = np.euler_gamma
pref = 2*exp(gam)/pi
kB = constants.k/constants.e*1e3   # meV/K

def count(x):                      # number of n >= 0 with n+1/2 < x
    return int(ceil(x-0.5))

def z_by_sum(n, x, lam, unit_outside=False):
    pad = int(ceil(x))+2
    m = np.arange(n.min()-pad, n.max()+pad+1)
    well = np.abs(n[:, None]-m[None, :]) < x
    Z = 1+lam*(well*np.sign(m+0.5)).sum(1)/(2*n+1)
    if unit_outside:
        Z = np.where(np.abs(n+0.5) < x, Z, 1.0)
    return Z

def top(x, lam, mu, R, unit_outside=False, vec=False):
    n = np.arange(count(R*x)); w = n+0.5
    Z = z_by_sum(n, x, lam, unit_outside)
    ins = (w < x)*1.0
    s = np.sqrt(w*Z)
    S = (lam*np.outer(ins, ins)-mu)/np.outer(s, s)
    k = len(n)-1
    if vec:
        e, v = eigh(S, subset_by_index=[k, k])
        return e[0], v[:, 0]*s
    return eigh(S, eigvals_only=True, subset_by_index=[k, k])[0]

def x_matrix(lam, mu, R, uo=False):   # infimum of x (supremum of T) with top eigenvalue >= 1
    k = 1
    while top(k-1e-9, lam, mu, R, uo) < 1:
        k += 1
    lo, hi = k-1+1e-9, k-1e-9
    for _ in range(18):
        mid = 0.5*(lo+hi)
        if top(mid, lam, mu, R, uo) >= 1: hi = mid
        else: lo = mid
    return hi

def LM_closed(x, lam, R, uo=False):
    N, NE = count(x), count(R*x)
    s = 0.0 if uo else lam*(ceil(x)-0.5)
    return digamma(N+0.5)+gam+2*log(2), digamma(NE+0.5+s)-digamma(N+0.5+s)

def formula(lam, mu, R, uo=False):
    M = log(R) if uo else log((R+lam)/(1+lam))
    mus = mu/(1+mu*M); L = (1+lam)/(lam-mus)
    return M, mus, L, pref*exp(-L)    # last entry is Tc/wc

print(f"2 e^gamma/pi = {pref:.5f}; gamma + 2 ln 2 = {gam+2*log(2):.5f}")

# band-edge factor versus sharp Matsubara cutoff
eps = 0.01
band = quad(lambda t: 2/pi*atan(exp(-t)), log(eps), 40, epsabs=1e-12, limit=200)[0]
assert abs(band-(-log(eps)+2*eps/pi)) < 1e-6
print(f"band integral at wc/E={eps}: {band:.5f}; ln(E/wc) = {-log(eps):.5f}")

# renormalisation function
for x in (3.2, 7.8, 12.5001):
    lam = 0.7; n = np.arange(60)
    Z = z_by_sum(n, x, lam)
    assert np.allclose(Z, 1+lam*(2*np.minimum(n, ceil(x)-1)+1)/(2*n+1), atol=1e-13)
    assert np.allclose(Z[:count(x)], 1+lam, atol=1e-13)
    m = np.arange(-200, 200)
    sep = (lam*(np.abs(m+0.5) < x)-0.3*(np.abs(m+0.5) < 10*x))*np.sign(m+0.5)
    assert abs(sep.sum()) < 1e-11     # separable well and Coulomb well leave Z = 1

# pair sum and its remainder
for N in (1, 2, 5, 30, 1000):
    r = fsum(1/(k+0.5) for k in range(N))-(log(N)+gam+2*log(2))
    assert 0 < r < 1/(24*N*N)
    if N == 5: print(f"remainder r_N at N=5: {r:.6f}; 1/(24 N^2) = {1/(24*N*N):.6f}")

# determinant of the full (+ and - frequency) matrix
for x, lam, mu, R, uo in ((4.3, 0.6, 0.25, 12, False), (6.8, 0.3, 0.5, 9, False), (5.2, 0.9, 0.2, 15, True)):
    NE = count(R*x); n = np.arange(-NE, NE); w = np.abs(n+0.5)
    Z = z_by_sum(n, x, lam, uo); ins = (w < x)*1.0
    A = (lam*np.outer(ins, ins)-mu)/(2*np.outer(Z, w))
    L, M = LM_closed(x, lam, R, uo)
    assert abs(M-0.5*((1-ins)/(w*Z)).sum()) < 1e-11
    mus = mu/(1+mu*M)
    assert abs(np.linalg.det(np.eye(2*NE)-A)-(1+mu*M)*(1-L*(lam-mus)/(1+lam))) < 1e-9

# critical coupling and eigenvector at fixed temperature
x, mu, R = 7.3, 0.2, 10
lc = brentq(lambda l: top(x, l, mu, R)-1, 0.2, 3, xtol=1e-13)
L, M = LM_closed(x, lc, R); mus = mu/(1+mu*M)
phi = top(x, lc, mu, R, vec=True)[1]; phi = phi/phi[0]; N = count(x)
assert abs(L*(lc-mus)-(1+lc)) < 1e-9
assert np.allclose(phi[:N], 1, atol=1e-9) and np.allclose(phi[N:]*(1+lc), -mus*L, atol=1e-9)
print(f"x={x}, mu={mu}, E/wc={R}: critical lam = {lc:.5f}, phi2/D1 = {phi[-1]*(1+lc):.5f}, -mus L = {-mus*L:.5f}")

# Tc by diagonalisation against the formula
print("lam  mu  E/wc Z_out |  mus     x     Tc/wc matrix  formula  ln ratio  estimate")
for lam, mu, R, uo in ((0.6, 0.2, 10, False), (0.5, 0.2, 10, False), (0.4, 0.2, 10, False),
                       (0.4, 0.2, 10, True), (0.25, 0.0, 2, False), (0.55, 0.6, 50, False)):
    M, mus, L, t = formula(lam, mu, R, uo)
    xm = x_matrix(lam, mu, R, uo); tm = 1/(2*pi*xm)
    est = (1+L*mus**2/(lam-mus))/(2*xm-1)
    assert abs(log(tm/t)) < est
    if (lam, uo) == (0.4, False):     # rival forms must fail here
        assert abs(log(tm/(t/pref))) > 2*est
        assert abs(log(tm/(pref*exp(-1/(lam-mus))))) > 2*est
        assert abs(log(tm/formula(lam, mu, R, True)[3])) > 2*est
    print(f"{lam:.2f} {mu:.1f} {R:3d} {'1   ' if uo else 'well'} | {mus:.4f} {xm:6.2f} {tm:.6f} {t:.6f} {log(tm/t):+.4f} {est:.4f}")
for x in (5.1, 20.1, 50.1):           # lam below mus: no instability
    assert top(x, 0.1, 0.2, 10) < 0.5

# phonon tail from outside into the well produces lam - mus (1 + c lam)
x, lam, mu, R = 30.0, 0.5, 0.3, 10
n = np.arange(count(R*x)); w = n+0.5; ins = (w < x)*1.0
Z = z_by_sum(n, x, lam, True)
V = lam*np.outer(ins, ins)-mu+lam*np.outer(ins, (1-ins)/(1+(w/x)**2))
c = 0.5*log(2)-0.5*log(1+1/R**2)
assert abs(quad(lambda u: 1/(u*(1+u*u)), 1, R)[0]-c) < 1e-9
L, M = LM_closed(x, lam, R, True); mus = mu/(1+mu*M)
det = np.linalg.det(np.eye(len(n))-V/np.outer(Z, w))
assert abs(det-(1+mu*M)*(1-L*(lam-mus*(1+c*lam))/(1+lam))) < 2e-4   # midpoint sum versus integral for c
assert abs(det-(1+mu*M)*(1-L*(lam-mus)/(1+lam))) > 0.05
print(f"tail coefficient c at E/wc={R}: {c:.4f}; (1/2) ln 2 = {0.5*log(2):.4f}")

# Einstein kernel, mu = 0, wE = 1: top eigenvalue equals 1/lam at Tc = T
def einstein(T, cut):
    N = int(cut/(2*pi*T)); w = np.arange(N)+0.5; sq = np.sqrt(w)
    K = 1/(1+(2*pi*T*np.arange(2*N))**2)
    z = (2*np.cumsum(K[:N])-1)/(2*w)
    P = next_fast_len(4*N, real=True)
    circ = np.zeros(P); circ[:2*N] = K; circ[P-2*N+1:] = K[:0:-1]
    ch = rfft(circ)
    def mv(y):
        y = np.ravel(y); u = y/sq
        return irfft(rfft(np.concatenate([u[::-1], u]), P)*ch, P)[N:2*N]/(2*sq)-z*y
    shape = 1/(1+(2*pi*T*w)**2)
    e, v = eigsh(LinearOperator((N, N), matvec=mv, dtype=float), k=1, which='LA', v0=1/sq, tol=1e-10)
    D = v[:, 0]*sq
    return e[0], np.abs(D/D[0]-shape).max()

T = 0.03; N = int(10/(2*pi*T)); n = np.arange(-N, N); w = np.abs(n+0.5)
Kf = lambda l: 1/(1+(2*pi*T*l)**2)
m = np.arange(-20000, 20000)
zd = (Kf(n[:, None]-m[None, :])*np.sign(m+0.5)).sum(1)/(2*n+1)
dense = np.linalg.eigvalsh(Kf(n[:, None]-n[None, :])/(2*np.sqrt(np.outer(w, w)))-np.diag(zd))[-1]
assert abs(dense-einstein(T, 10)[0]) < 1e-6
e0 = 1e-4
const = quad(lambda t: 1/(1+exp(2*t))**2, log(e0), 20, epsabs=1e-12, limit=200)[0]+log(e0)
assert abs(const+0.5) < 1e-6
lams, cs, devs = [], [], []
for T in (1e-3, 1e-4, 1e-5):
    e, dev = einstein(T, 8)
    lams.append(1/e); cs.append(e+1-log(pref/T)); devs.append(dev)
    assert dev < 1/e
    print(f"Einstein Tc/wE={T:.0e}: lam = {1/e:.5f}, ln(wc_eff/wE) = {cs[-1]:.4f}, max|D/D0-K| = {dev:.4f}")
assert cs[0] > cs[1] > cs[2] > -0.5 and devs[0] > devs[1] > devs[2]
c0 = np.polyfit(lams, cs, 2)[-1]
assert abs(c0+0.5) < 0.01             # neglected cubic term of the extrapolation
print(f"extrapolated ln(wc_eff/wE) = {c0:.4f}; quadrature constant = {const:.4f}; exp(-1/2) = {exp(-0.5):.4f}")
print(f"weak-coupling Einstein prefactor 2 e^(gamma-1/2)/pi = {pref*exp(-0.5):.4f}")

# worked example
wc, E, lam, mu = 20.0, 2000.0, 0.5, 0.3; R = E/wc
M, mus, L, t = formula(lam, mu, R)
xm = x_matrix(lam, mu, R); Tm = wc/(2*pi*xm)
est = (1+L*mus**2/(lam-mus))/(2*xm-1)
assert abs(log(Tm/(t*wc))) < est
Ld, Md = LM_closed(xm, lam, R)
print(f"example: wc = {wc:.0f} meV, E = {E:.0f} meV, lam = {lam}, mu = {mu}, k_B = {kB:.6f} meV/K")
print(f"Z inside = {z_by_sum(np.arange(3), xm, lam)[0]:.3f}; M = {M:.4f}; mus = {mus:.4f}; lam-mus = {lam-mus:.4f}")
print(f"L = {L:.4f}; exp(-L) = {exp(-L):.5f}; phi2/D1 = {-mus*L:.4f}")
print(f"Tc formula = {t*wc:.4f} meV = {t*wc/kB:.3f} K; x = {1/(2*pi*t):.3f}")
print(f"Tc matrix = {Tm:.4f} meV = {Tm/kB:.3f} K; x = {xm:.3f}; N = {count(xm)}; N_E = {count(R*xm)}")
print(f"discrete sums at matrix Tc: L = {Ld:.4f}, M = {Md:.4f}, mus = {mu/(1+mu*Md):.4f}")
print(f"ln(matrix/formula) = {log(Tm/(t*wc)):+.4f}; error estimate = {est:.4f}")
M1, mus1, L1, t1 = formula(lam, mu, R, True)
print(f"Z=1 outside: M = {M1:.4f}, mus = {mus1:.4f}, L = {L1:.4f}, Tc = {t1*wc:.4f} meV")
print(f"without 1+lam: Tc = {pref*wc*exp(-1/(lam-mus)):.4f} meV")
print(f"bare mu in place of mus: Tc = {pref*wc*exp(-(1+lam)/(lam-mu)):.5f} meV")
TE = brentq(lambda T: einstein(T, 30)[0]-1/lam, 0.01, 0.1, xtol=1e-9)
tm0 = pref*exp(-(1+lam)/lam)
assert exp(-0.5) < TE/tm0 < 1
print(f"mu=0, lam={lam}, wE=wc: Einstein Tc = {TE*wc:.4f} meV, formula Tc = {tm0*wc:.4f} meV, ratio = {TE/tm0:.4f}")
print("all assertions hold")
```

It prints:

```
2 e^gamma/pi = 1.13387; gamma + 2 ln 2 = 1.96351
band integral at wc/E=0.01: 4.61154; ln(E/wc) = 4.60517
remainder r_N at N=5: 0.001655; 1/(24 N^2) = 0.001667
x=7.3, mu=0.2, E/wc=10: critical lam = 0.53712, phi2/D1 = -0.56317, -mus L = -0.56317
lam  mu  E/wc Z_out |  mus     x     Tc/wc matrix  formula  ln ratio  estimate
0.60 0.2  10 well | 0.1451   4.50 0.035368 0.033649 +0.0498 0.1454
0.50 0.2  10 well | 0.1440   9.50 0.016753 0.016781 -0.0017 0.0692
0.40 0.2  10 well | 0.1427  32.50 0.004897 0.004910 -0.0026 0.0224
0.40 0.2  10 1    | 0.1369  28.50 0.005584 0.005537 +0.0085 0.0246
0.25 0.0   2 well | 0.0000  20.50 0.007764 0.007640 +0.0161 0.0250
0.55 0.6  50 well | 0.1941  10.67 0.014916 0.014555 +0.0245 0.0718
tail coefficient c at E/wc=10: 0.3416; (1/2) ln 2 = 0.3466
Einstein Tc/wE=1e-03: lam = 0.17880, ln(wc_eff/wE) = -0.4406, max|D/D0-K| = 0.0658
Einstein Tc/wE=1e-04: lam = 0.12692, ln(wc_eff/wE) = -0.4570, max|D/D0-K| = 0.0474
Einstein Tc/wE=1e-05: lam = 0.09831, ln(wc_eff/wE) = -0.4663, max|D/D0-K| = 0.0370
extrapolated ln(wc_eff/wE) = -0.4999; quadrature constant = -0.5000; exp(-1/2) = 0.6065
weak-coupling Einstein prefactor 2 e^(gamma-1/2)/pi = 0.6877
example: wc = 20 meV, E = 2000 meV, lam = 0.5, mu = 0.3, k_B = 0.086173 meV/K
Z inside = 1.500; M = 4.2047; mus = 0.1327; lam-mus = 0.3673
L = 4.0834; exp(-L) = 0.01685; phi2/D1 = -0.5417
Tc formula = 0.3821 meV = 4.434 K; x = 8.330
Tc matrix = 0.3745 meV = 4.346 K; x = 8.500; N = 9; N_E = 850
discrete sums at matrix Tc: L = 4.1612, M = 4.1660, mus = 0.1333
ln(matrix/formula) = -0.0202; error estimate = 0.0747
Z=1 outside: M = 4.6052, mus = 0.1260, L = 4.0104, Tc = 0.4111 meV
without 1+lam: Tc = 1.4905 meV
bare mu in place of mus: Tc = 0.01254 meV
mu=0, lam=0.5, wE=wc: Einstein Tc = 0.7886 meV, formula Tc = 1.1290 meV, ratio = 0.6985
all assertions hold
```
